# Appendix: Translational and gauge sum rules of the orbital Hessian

## 1. Premises and notation

Atomic units are used, and the electron has charge $-1$. A nonrelativistic system of $N$ electrons doubly occupies $N/2$ orthonormal orbitals $\varphi_i$. The electrons move in a real, local external potential $v(\mathbf r)$, so that $h=-\tfrac12\nabla^2+v$. Nuclei are clamped point charges. The state is specified by the projector $P$ on the occupied space, with kernel $P(\mathbf r,\mathbf r')=\sum_i\varphi_i(\mathbf r)\varphi_i^*(\mathbf r')$ and density $\rho(\mathbf r)=2P(\mathbf r,\mathbf r)$. Its electronic energy is

$$E=2\,\mathrm{Tr}(hP)+\frac12\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}-\kappa\iint\frac{|P(\mathbf r,\mathbf r')|^2}{|\mathbf r-\mathbf r'|}+E_{\rm xc}[\rho].\tag{1}$$

Hartree–Fock theory has $\kappa=1$ and $E_{\rm xc}=0$, Kohn–Sham theory with a density functional has $\kappa=0$, and a global hybrid has an intermediate constant $\kappa$. The first variation of (1) is $\delta E=2\,\mathrm{Tr}(F\,\delta P)$, with the Fock operator

$$F=h+G[P],\qquad G[P]=v_{\rm H}+v_{\rm xc}-\kappa K.\tag{2}$$

Here $v_{\rm H}$ is the Coulomb potential of $\rho$, $v_{\rm xc}=\delta E_{\rm xc}/\delta\rho$, and $K$ has the kernel $P(\mathbf r,\mathbf r')/|\mathbf r-\mathbf r'|$. The derivation rests on five premises.

1. $E_{\rm xc}$ is a twice differentiable functional of the density, which may involve its gradients, and it is unchanged when the density is translated.
2. The reference state is self-consistent, $[F,P]=0$, and its orbitals are real eigenfunctions of $F$ with eigenvalues $\varepsilon_p$.
3. The basis is complete and independent of any perturbation. With $i,j$ labelling occupied and $a,b$ virtual orbitals, $\sum_a|a\rangle\langle a|=1-P$, where the sum includes any continuum.
4. The functions $x_k\varphi_i$ and $\partial_k\varphi_i$ are square integrable, and surface terms vanish in partial integrations. The indices $k,l$ are Cartesian, and $\partial_k=\partial/\partial x_k$.
5. The matrices $A+B$ and $A-B$ defined below are invertible wherever their inverses appear.

Section 7 replaces the third premise by a weaker one. A one-electron operator $o$ defines a vector $\mathbf o$ with components $o_{ai}=\langle a|o|i\rangle$. Three real vectors recur:

$$x^k_{ai}=\langle a|x_k|i\rangle,\qquad d^k_{ai}=\langle a|\partial_k|i\rangle,\qquad g^k_{ai}=\langle a|(\partial_kv)|i\rangle .$$

Two-electron integrals $(pq|rs)$ couple the product $\varphi_p\varphi_q$ at $\mathbf r$ to the product $\varphi_r\varphi_s$ at $\mathbf r'$ through $1/|\mathbf r-\mathbf r'|$. In $(pq|f|rs)$ the coupling is the kernel $f=\delta^2E_{\rm xc}/\delta\rho(\mathbf r)\,\delta\rho(\mathbf r')$.

## 2. The coupled-perturbed equations

Let $h$ become $h+\lambda w$ with $w$ Hermitian, and let $\delta$ denote the derivative with respect to $\lambda$ at zero. Differentiating $P^2=P$ shows that the occupied–occupied and virtual–virtual blocks of $\delta P$ vanish. Since $\delta P$ is Hermitian,

$$\delta P=\sum_{bj}\big(U_{bj}|b\rangle\langle j|+U_{bj}^*|j\rangle\langle b|\big),\qquad \delta\rho=2\sum_{bj}(U_{bj}+U^*_{bj})\,\varphi_b\varphi_j .\tag{3}$$

The local potentials in (2) respond to $\delta\rho$, and the exchange operator responds to $\delta P$. Inserting (3) gives

$$\delta G_{ai}=\sum_{bj}\Big\{2\big[(ai|bj)+(ai|f|bj)\big](U_{bj}+U_{bj}^*)-\kappa\big[(ab|ij)U_{bj}+(aj|bi)U_{bj}^*\big]\Big\}.$$

Define the real symmetric matrices

$$\begin{aligned}\Delta_{ai,bj}&=(\varepsilon_a-\varepsilon_i)\,\delta_{ab}\delta_{ij},\\ A_{ai,bj}&=\Delta_{ai,bj}+2(ai|bj)+2(ai|f|bj)-\kappa(ab|ij),\\ B_{ai,bj}&=2(ai|bj)+2(ai|f|bj)-\kappa(aj|bi).\end{aligned}\tag{4}$$

In terms of them, any $\delta P$ of the form (3) produces

$$\delta G_{ai}=\big[(A-\Delta)\mathbf U+B\,\mathbf U^*\big]_{ai}.\tag{5}$$

The perturbed state is self-consistent to first order if $[F,\delta P]+[w+\delta G,P]=0$. The $ai$ element of the first commutator is $(\varepsilon_a-\varepsilon_i)U_{ai}$, and that of the second is $w_{ai}+\delta G_{ai}$. Hence $A\mathbf U+B\mathbf U^*=-\mathbf w$. With $\mathbf U=\mathbf U_{\rm R}+\mathrm i\,\mathbf U_{\rm I}$, the real and imaginary parts separate:

$$(A+B)\,\mathbf U_{\rm R}=-\mathrm{Re}\,\mathbf w,\qquad (A-B)\,\mathbf U_{\rm I}=-\mathrm{Im}\,\mathbf w .\tag{6}$$

These are the coupled-perturbed equations. The gradient of $E$ with respect to the real and imaginary parts of an orbital rotation is four times the corresponding part of the virtual–occupied block of $F$. After a small rotation $\mathbf U$ at fixed $h$, that block is $A\mathbf U+B\mathbf U^*$. The energy therefore changes at second order by $2\mathbf U_{\rm R}^T(A+B)\mathbf U_{\rm R}+2\mathbf U_{\rm I}^T(A-B)\mathbf U_{\rm I}$. Up to a factor of four, $A+B$ is the orbital Hessian for real rotations and $A-B$ is that for imaginary rotations.

The expectation value of a Hermitian operator $o$, summed over the electrons, changes by $\delta\langle o\rangle=2\,\mathrm{Tr}(o\,\delta P)=4\,\mathrm{Re}(\mathbf o^\dagger\mathbf U)$. For real local $o$ and $w$, Eq. (6) turns this into

$$\delta\langle o\rangle=-\chi(o,w),\qquad \chi(o,w)=4\,\mathbf o^T(A+B)^{-1}\mathbf w .\tag{7}$$

The response function $\chi$ is bilinear, and it is symmetric because $A+B$ is symmetric.

## 3. The translational rule

The unitary operator $T=\exp(\lambda\partial_k)$ replaces $\varphi(\mathbf r)$ by $\varphi(\mathbf r+\lambda\mathbf e_k)$. It commutes with the kinetic energy and turns $v(\mathbf r)$ into $v(\mathbf r+\lambda\mathbf e_k)$. The Coulomb kernel depends on the difference $\mathbf r-\mathbf r'$, so $v_{\rm H}$ and $K$ are translated together with $P$. By premise 1 the same holds for $v_{\rm xc}$. Thus

$$TFT^{-1}=-\tfrac12\nabla^2+v(\mathbf r+\lambda\mathbf e_k)+G[TPT^{-1}].$$

Differentiation at $\lambda=0$ gives an operator identity that holds for any projector, self-consistent or not:

$$[\partial_k,F]=(\partial_kv)+\delta G,\qquad \delta P=[\partial_k,P].\tag{8}$$

To bring this $\delta P$ to the form (3), write it as $(1-P)\partial_kP-P\partial_k(1-P)$ and insert premise 3. Partial integration gives $\langle j|\partial_k|b\rangle=-d^k_{bj}$, so $\mathbf U=\mathbf d^k$, which is real. By (5), the $ai$ element of the right side of (8) is that of $\mathbf g^k+(A+B-\Delta)\mathbf d^k$. By premise 2, the element of the left side is $(\varepsilon_i-\varepsilon_a)d^k_{ai}$. The terms in $\Delta$ cancel, leaving

$$\boxed{(A+B)\,\mathbf d^k=-\mathbf g^k}\tag{9}$$

Comparison with (6) shows that the response to the perturbation $\partial_kv$ is a rigid translation of the occupied space.

## 4. The gauge rule

The unitary operator $W=\exp(\mathrm i\lambda x_k)$ multiplies the kernel of $P$ by $\exp[\mathrm i\lambda(x_k-x_k')]$. The density is unchanged, and so are $v_{\rm H}$ and $v_{\rm xc}$, which commute with $W$. The exchange kernel acquires the same phase as $P$. Hence $WG[P]W^{-1}=G[WPW^{-1}]$. Because $v$ is local, it too commutes with $W$, and

$$WhW^{-1}=\tfrac12(-\mathrm i\nabla-\lambda\mathbf e_k)^2+v=h+\mathrm i\lambda\partial_k+\tfrac12\lambda^2 .\tag{10}$$

This is the Hamiltonian in a constant vector potential. Differentiating $WFW^{-1}$ at $\lambda=0$ gives

$$\mathrm i[x_k,F]=\mathrm i\partial_k+\delta G,\qquad \delta P=\mathrm i[x_k,P].\tag{11}$$

Now $\delta P=\mathrm i(1-P)x_kP-\mathrm iPx_k(1-P)$ has the form (3) with $\mathbf U=\mathrm i\,\mathbf x^k$, which is imaginary. By (5), the $ai$ element of the right side of (11) is that of $\mathrm i\,\mathbf d^k+\mathrm i(A-B-\Delta)\mathbf x^k$. The element of the left side is $\mathrm i(\varepsilon_i-\varepsilon_a)x^k_{ai}$. Cancelling the terms in $\Delta$ leaves

$$\boxed{(A-B)\,\mathbf x^k=-\mathbf d^k}\tag{12}$$

## 5. Closure and the Thomas–Reiche–Kuhn sum

Expand $\partial_l\varphi_i$ in the complete set of orbitals and insert it in $\partial_l\rho=4\sum_i\varphi_i\,\partial_l\varphi_i$. The occupied part, $\sum_{ij}\varphi_i\varphi_j\langle j|\partial_l|i\rangle$, vanishes because it contracts a symmetric with an antisymmetric array. Therefore $\partial_l\rho=4\sum_{ai}\varphi_a\varphi_i\,d^l_{ai}$. Multiplication by a real function $o(\mathbf r)$ and integration give

$$4\,\mathbf o^T\mathbf d^l=\int o\,\partial_l\rho=-\int\rho\,\partial_lo .\tag{13}$$

If $o$ has an inverse-square singularity at a nucleus, its derivative is taken as a distribution, and the middle integral defines the last one. The choice $o=x_k$ yields

$$-4\,(\mathbf x^k)^T\mathbf d^l=N\delta_{kl}.\tag{14}$$

Substituting (12) for $\mathbf d^l$, or for $\mathbf x^k$, gives the Thomas–Reiche–Kuhn sum rule in its length and velocity forms:

$$4\,(\mathbf x^k)^T(A-B)\,\mathbf x^l=N\delta_{kl}=4\,(\mathbf d^k)^T(A-B)^{-1}\mathbf d^l .\tag{15}$$

The velocity form expresses the gauge invariance of the energy. In (10), the term $\tfrac12\lambda^2$ contributes $\tfrac12N\lambda^2$. The term $\mathrm i\lambda\partial_k$ contributes $-2\lambda^2(\mathbf d^k)^T(A-B)^{-1}\mathbf d^k=-\tfrac12N\lambda^2$ at second order, and the two cancel.

The *uncoupled* approximation is defined by replacing $A\pm B$ with $\Delta$. In the sum $\sum_{ai}(\varepsilon_a-\varepsilon_i)(x^k_{ai})^2$, the index $a$ may be extended over all orbitals, because the occupied terms cancel in pairs. The sum then equals $\tfrac12\sum_i\langle i|[x_k,[F,x_k]]|i\rangle$. The kinetic energy contributes unity to the double commutator, and the local potentials contribute nothing. The exchange term contributes the kernel $\kappa(x_k-x_k')^2P(\mathbf r,\mathbf r')/|\mathbf r-\mathbf r'|$. Hence

$$4\,(\mathbf x^k)^T\Delta\,\mathbf x^k=N+2\kappa\iint\frac{(x_k-x_k')^2\,P(\mathbf r,\mathbf r')^2}{|\mathbf r-\mathbf r'|}.\tag{16}$$

For $\kappa=0$, Eq. (4) gives $A-B=\Delta$, and (16) coincides with (15). For $\kappa>0$ the uncoupled sum exceeds $N$, and the exchange terms of $A-B$ remove the excess.

## 6. Sum rules for static properties

Equation (9) states that $(A+B)^{-1}\mathbf g^l=-\mathbf d^l$. Together with (7) and (13), this gives

$$\chi(o,\partial_lv)=\int\rho\,\partial_lo,\qquad\text{in particular}\qquad\chi(x_k,\partial_lv)=N\delta_{kl}.\tag{17}$$

For a molecule with nuclear charges $Z_I$ at positions $\mathbf R_I$, the potential is $v=-\sum_IZ_I/|\mathbf r-\mathbf R_I|$. Write $v^{Ik}=\partial v/\partial R_{Ik}$. Each term of $v$ depends on a difference $\mathbf r-\mathbf R_I$, so

$$\sum_Jv^{Jl}=-\partial_lv,\qquad\sum_J\frac{\partial v^{Ik}}{\partial R_{Jl}}=-\partial_lv^{Ik}.\tag{18}$$

### Acoustic sum rule

Let $V_{\rm nn}$ be the nuclear repulsion. The energy is stationary in the orbitals and the basis is fixed, so the Hellmann–Feynman theorem applies. The gradient of $E+V_{\rm nn}$ is $\int\rho\,v^{Ik}+\partial V_{\rm nn}/\partial R_{Ik}$. A second differentiation, with (7) for the change of the density, gives the nuclear Hessian

$$H_{Ik,Jl}=\int\rho\,\frac{\partial v^{Ik}}{\partial R_{Jl}}-\chi(v^{Ik},v^{Jl})+\frac{\partial^2V_{\rm nn}}{\partial R_{Ik}\,\partial R_{Jl}} .$$

On summing over $J$, the last term vanishes because $V_{\rm nn}$ depends on differences of nuclear positions. By (18) and (17), the other two give

$$\sum_JH_{Ik,Jl}=-\int\rho\,\partial_lv^{Ik}+\chi(v^{Ik},\partial_lv)=0 .\tag{19}$$

No condition on the forces was used. The three uniform translations are therefore null vectors of the nuclear Hessian at any geometry at which the premises hold.

### Atomic polar tensors

The dipole moment is $\mu_k=\sum_IZ_IR_{Ik}-\int\rho\,x_k$. By (7), the atomic polar tensor of nucleus $I$ is

$$\Pi^I_{kl}=\frac{\partial\mu_k}{\partial R_{Il}}=Z_I\delta_{kl}+\chi(x_k,v^{Il}).$$

Summing over $I$ with (18) and (17) gives the total charge times the unit tensor:

$$\sum_I\Pi^I_{kl}=\Big(\sum_IZ_I-N\Big)\delta_{kl}.\tag{20}$$

### Field at a nucleus

A uniform electric field $\boldsymbol{\mathcal E}$ adds $\sum_k\mathcal E_kx_k$ to $h$. Field derivatives are taken at zero field and are defined by the first-order equations (6). The force on nucleus $I$ has the components $Z_I\mathcal E_l-\int\rho\,v^{Il}-\partial V_{\rm nn}/\partial R_{Il}$, and it equals $Z_I$ times the local field there. Its derivative with respect to $\mathcal E_k$ is $Z_I\delta_{kl}+\chi(v^{Il},x_k)$, which is $\Pi^I_{kl}$ by the symmetry of $\chi$.

Define the dipole shielding tensor $\gamma^I$ by writing the derivative of the local field as $\delta_{kl}-\gamma^I_{kl}$. Then $\gamma^I_{kl}=-\chi(x_k,v^{Il})/Z_I$, and (20) becomes $\sum_IZ_I\gamma^I_{kl}=N\delta_{kl}$. For a single nucleus of charge $Z$ the tensor is a multiple of unity. Dropping the Cartesian index for a field along $x$,

$$\gamma=\frac4Z\,\mathbf g^T(A+B)^{-1}\mathbf x=\frac NZ,\qquad \mathcal E_{\rm loc}=\Big(1-\frac NZ\Big)\mathcal E .\tag{21}$$

In a neutral atom, the field of the polarised electrons cancels the applied field at the nucleus to first order.

### Harmonic confinement

By (7), the static polarisability is $\alpha_{kl}=\partial\mu_k/\partial\mathcal E_l=\chi(x_k,x_l)$. For $v=\tfrac12\sum_l\omega_l^2x_l^2$ one has $\partial_lv=\omega_l^2x_l$, so (17) reads $\omega_l^2\,\chi(x_k,x_l)=N\delta_{kl}$. Therefore

$$\alpha_{kl}=\frac{N}{\omega_l^2}\,\delta_{kl}.\tag{22}$$

An isotropic well has $\alpha=N/\omega^2$, independently of $\kappa$ and $E_{\rm xc}$.

## 7. Defects in a finite basis

Replace premise 3 by a finite basis that contains $\partial_k\varphi_j$ and $x_k\varphi_j$ for every occupied orbital. Self-consistency now means that the matrix of $F$ in this basis is diagonal in the orbitals. The residual $\eta_i=(F-\varepsilon_i)\varphi_i$ is then orthogonal to every basis function, but it need not vanish.

The two variations $\delta P$ in (8) and (11) still have the form (3), and (13) and (14) still hold. The elements of the commutators, however, acquire a term in the residual:

$$\langle a|[\partial_k,F]|i\rangle=(\varepsilon_i-\varepsilon_a)d^k_{ai}-\langle\partial_k\varphi_a|\eta_i\rangle,$$

$$\langle a|[x_k,F]|i\rangle=(\varepsilon_i-\varepsilon_a)x^k_{ai}+\langle x_k\varphi_a|\eta_i\rangle .$$

Repeating the steps of Sections 3 and 4 gives the translational and gauge defects

$$\begin{aligned}t^k_{ai}&\equiv\big[(A+B)\mathbf d^k+\mathbf g^k\big]_{ai}=-\langle\partial_k\varphi_a|\eta_i\rangle,\\ q^k_{ai}&\equiv\big[(A-B)\mathbf x^k+\mathbf d^k\big]_{ai}=\langle x_k\varphi_a|\eta_i\rangle .\end{aligned}\tag{23}$$

Inserting $\mathbf g=\mathbf t-(A+B)\mathbf d$ in the expression for $\gamma$ and using (14) gives the shielding factor of an atom in such a basis:

$$\gamma=\frac NZ+\frac4Z\,\mathbf t^T(A+B)^{-1}\mathbf x .\tag{24}$$

## 8. Illustration: the screened field at the beryllium nucleus

The model is the restricted Hartree–Fock state $1s^22s^2$ with $Z=N=4$ and $\kappa=1$. The basis has eight Gaussian exponents $\zeta_m=\zeta_0\beta^m$, $m=0,\dots,7$, with the assumed values $\zeta_0$ = 0.05 bohr$^{-2}$ and $\beta$ = 3.5. All numbers below belong to this model and basis. Each exponent carries one normalised $s$ function and three $p$ functions, of which the one along $x$ is $p_m$:

$$s_m=(2\zeta_m/\pi)^{3/4}e^{-\zeta_mr^2},\qquad p_m=2\sqrt{\zeta_m}\,x\,s_m .$$

Since $xs_m=p_m/(2\sqrt{\zeta_m})$ and $\partial_xs_m=-\sqrt{\zeta_m}\,p_m$, the basis meets the condition of Section 7. The reference state is spherical, so $A\pm B$ does not mix different angular symmetries. The vectors $\mathbf x$, $\mathbf d$ and $\mathbf g$ lie in the block of excitations from $1s$ and $2s$ to the $p_m$, all of which are virtual by parity.

With $u=\zeta_m+\zeta_n$ and $\theta=2\sqrt{\zeta_m\zeta_n}/u$, the overlap and one-electron matrices are

$$S^s_{mn}=\theta^{3/2},\qquad h^s_{mn}=\theta^{3/2}\Big(\frac{3\zeta_m\zeta_n}{u}-2Z\sqrt{\frac u\pi}\Big),$$

$$S^p_{mn}=\theta^{5/2},\qquad h^p_{mn}=\theta^{5/2}\Big(\frac{5\zeta_m\zeta_n}{u}-\frac{4Z}{3}\sqrt{\frac u\pi}\Big).$$

Apart from normalisation factors, the Coulomb integrals between Gaussian products with exponent sums $u$ and $u'$ are

$$(e^{-ur^2}|e^{-u'r^2})=C=\frac{2\pi^{5/2}}{uu'\sqrt{u+u'}},$$

$$(x^2e^{-ur^2}|e^{-u'r^2})=\frac{(3u+2u')\,C}{6u(u+u')},\qquad(xe^{-ur^2}|xe^{-u'r^2})=\frac{C}{6(u+u')} .$$

The elements of $\partial_xv=Zx/r^3$ follow from $\int x^2r^{-3}e^{-ur^2}d^3r=2\pi/(3u)$.

In either angular symmetry the Fock matrix is $F_{mn}=h_{mn}+\sum_i[2(mn|ii)-(mi|ni)]$. Iterating the Roothaan equations $F^s\mathbf c_i=\varepsilon_iS^s\mathbf c_i$ for the orbital coefficients $\mathbf c_i$ to self-consistency gives $\varepsilon_{1s}$ = -4.732 hartree, $\varepsilon_{2s}$ = -0.310 hartree and $E$ = -14.564 hartree. In the nonorthogonal functions $p_m$, Eq. (4) becomes the pair of $16\times16$ matrices

$$(A\pm B)_{mi,nj}=\delta_{ij}\big(F^p_{mn}-\varepsilon_iS^p_{mn}\big)+2(1\pm1)(mi|nj)-(mn|ij)\mp(mj|ni).$$

In this representation $A\pm B$ acts on expansion coefficients, and its inverse acts on the integrals $\langle p_m|o|i\rangle$. The lowest eigenvalues relative to the overlap are 0.235 hartree for $A+B$ and 0.130 hartree for $A-B$. Both are positive, so premise 5 holds in this block. The resulting sums and responses are:

| Quantity | Uncoupled, $A\pm B\to\Delta$ | Coupled | Coupled, complete basis |
|---|---|---|---|
| $4\,\mathbf x^T(A-B)\mathbf x$ | 6.9535 | 4.0301 | 4, by (15) |
| Shielding factor $\gamma$ | 1.7746 | 1.0020 | 1, by (21) |
| Polarisability $\alpha$ in bohr$^3$ | 31.4 | 46.8 | not fixed by these rules |

The uncoupled and coupled entries of the first row differ by 2.9234, which equals the exchange term of (16) evaluated with the same orbitals. Splitting the product $\mathbf g^T(A+B)^{-1}\mathbf x$ by the occupied index of $\mathbf g$ assigns -0.7977 of the coupled shielding factor to the distortion of the $1s$ shell and 1.7997 to that of the $2s$ shell.

The departure of the coupled $\gamma$ from unity follows from the defects (23). In this basis $\partial_xp_m=2\sqrt{\zeta_m}\,s_m-2\zeta_m\,xp_m$, and $s_m$ is orthogonal to the residuals, so $t_{mi}=2\zeta_mq_{mi}$. Evaluating $\mathbf q$ from $A-B$ and inserting the resulting $\mathbf t$ in (24) gives $\gamma-1$ = 0.0020, in agreement with the table.

The field at the beryllium nucleus, as a fraction $1-\gamma$ of the applied field, is thus -0.7746 in the uncoupled approximation and -0.0020 with the coupled orbital Hessian. The coupled remainder is the residual term of (24), which vanishes in a complete basis.